Mask Thickness for 0.01 Percent Transmission of a Gaussian Implant

**Situation and data**

Ions are implanted through the surface x = 0 of a flat mask that covers a substrate. In a very thick mask they would come to rest with the concentration

n(x) = D/(√(2π) s) · exp[−(x − R)²/(2s²)],

where x is the depth, D the dose (ions per unit area), R the projected range (the mean depth) and s the straggle (the standard deviation of the depth). Both R and s refer to the mask material at the ion energy used. The energy acts through these two lengths and is not needed separately.

In the algebra, lengths are in atomic units (bohr). Every relation below compares lengths with lengths, so it keeps its form when numbers are inserted in angstrom. The example has R = 3000 Å, s = 700 Å and D = 0.1 ions/Å². These are round model values, not data for a particular material.

The mask is amorphous and laterally uniform, and its thickness d stays constant during the implant. The Gaussian is normalized over all x, including the unphysical region x < 0; part (f) examines this.

**(a) Express the transmitted fraction T of the dose through d, R and s, and solve for d.**

*Answer.* The transmitted ions are taken to be those that would have come to rest deeper than d in the thick mask:

T = (1/D) ∫_d^∞ n(x) dx.

Behind the real mask these ions travel on in the substrate. Their final depth there may differ from that in the mask material, but this does not alter their number. What could alter it is a different share of ions scattered back across the interface, and this difference is neglected.

Measure depth from R in units of s: t = (x − R)/s, so dx = s dt. The lower limit x = d becomes

z = (d − R)/s.

The factor s from dx cancels the s in the denominator of n, and D cancels as well:

T = Q(z) = ∫_z^∞ φ(t) dt, with φ(t) = exp(−t²/2)/√(2π).

To bring this to a tabulated function, use erfc(u) = (2/√π) ∫_u^∞ exp(−v²) dv. With t = √2 v and dt = √2 dv,

Q(z) = (√2/√(2π)) ∫_{z/√2}^∞ exp(−v²) dv = (1/√π)(√π/2) erfc(z/√2) = ½ erfc(z/√2).

Since Q′(z) = −φ(z) < 0, Q falls steadily from 1 to 0, and each T between 0 and 1 belongs to one z. Inverting gives

z = √2 erfc⁻¹(2T), d = R + z s.

The excess over the range, counted in straggles, is therefore fixed by T alone. A mask of thickness R has z = 0 and transmits half the dose, because the Gaussian is symmetric about R.

**(b) Without using tables, find a lower and an upper bound on Q(z) for z > 0.**

*Answer.* Differentiating φ gives φ′(t) = −t φ(t), so φ = −φ′/t. Insert this into Q and integrate by parts; the boundary term at infinity vanishes:

Q(z) = ∫_z^∞ (−φ′/t) dt = φ(z)/z − ∫_z^∞ φ/t² dt.

The same replacement in the remaining integrals gives

∫_z^∞ φ/t² dt = φ(z)/z³ − 3 ∫_z^∞ φ/t⁴ dt,

∫_z^∞ φ/t⁴ dt = φ(z)/z⁵ − 5 ∫_z^∞ φ/t⁶ dt.

Using the first of these, and then both, we obtain two exact forms:

Q(z) = φ(z)(1/z − 1/z³) + 3 ∫_z^∞ φ/t⁴ dt,

Q(z) = φ(z)(1/z − 1/z³ + 3/z⁵) − 15 ∫_z^∞ φ/t⁶ dt.

Both remaining integrals are positive. Dropping the first lowers the value, and dropping the second raises it. Hence L(z) < Q(z) < U(z), with

L(z) = φ(z)(1/z − 1/z³),

U(z) = φ(z)(1/z − 1/z³ + 3/z⁵).

**(c) Show that for T = 0.01 percent the mask must exceed the projected range by 3.72 straggles, to two decimals.**

*Answer.* The required fraction is T = 10⁻⁴. A value rounds to 3.72 if it lies between 3.715 and 3.725, so the bounds are evaluated at these two points.

At the lower point, φ(3.715) = exp(−3.715²/2)/√(2π) = 4.01802 × 10⁻⁴, and

L(3.715) = 4.01802 × 10⁻⁴ × (1/3.715 − 1/3.715³) = 1.0032 × 10⁻⁴.

Thus Q(3.715) > 10⁻⁴: this mask is still too thin.

At the upper point, φ(3.725) = 3.87130 × 10⁻⁴, and

U(3.725) = 3.87130 × 10⁻⁴ × (1/3.725 − 1/3.725³ + 3/3.725⁵) = 0.9806 × 10⁻⁴.

Thus Q(3.725) < 10⁻⁴: this mask is thicker than necessary. Because Q falls steadily, the solution lies between the two points:

3.715 < z < 3.725, so d ≈ R + 3.72 s.

The inverse error function gives z = 3.7190. Direct integration of the profile, combined with a search for the thickness, gives the same value for the example and for three other sets of R, s and D, as listed in the numerical output.

**(d) Calculate d for the example. How sensitive is the transmission to an error in the thickness?**

*Answer.* The excess is 3.719 × 700 Å = 2603 Å, so

d = 3000 Å + 2603 Å ≈ 5600 Å (about 10 600 bohr).

The dose that passes is T D = 10⁻⁴ × 0.1 = 10⁻⁵ ions/Å².

For a small thickness error δ, use dT/dd = −φ(z)/s. The relative change of T is then

δT/T ≈ −[φ(z)/T] δ/s ≈ −4 δ/s,

since φ(z) lies between the two values found in part (c), close to 4 × 10⁻⁴. A mask that is 7 Å too thin, one hundredth of a straggle, lets through about 4 percent more ions than intended.

For larger errors the linear estimate fails and Q itself is needed. A mask one full straggle too thin, about 4900 Å, transmits 3.27 × 10⁻³ of the dose, which is 33 times the permitted fraction.

Errors in the range data matter too. From d = R + z s at fixed T, an error in R shifts d by the same amount, while an error in s shifts it by 3.72 times as much. If s were 10 percent larger (70 Å), the mask would need about 260 Å more.

**(e) Someone requires instead that the concentration at depth d be 10⁻⁴ of the peak concentration. Is this the same condition?**

*Answer.* No. The peak is at x = R, and the prefactor of n cancels in the ratio:

n(d)/n(R) = exp(−z²/2) = 10⁻⁴.

Taking the logarithm gives z²/2 = ln 10⁴, so

z = √(2 ln 10⁴) = 4.29.

The corresponding thickness is 3000 Å + 4.29 × 700 Å ≈ 6000 Å, about 400 Å more than in part (d). This mask transmits 8.9 × 10⁻⁶ of the dose, some eleven times less than the dose condition permits.

Conversely, at the thickness found in part (d), the concentration is still 9.9 × 10⁻⁴ of the peak. The factor of about ten between this ratio and T follows from the leading term of part (b), Q(z) ≈ φ(z)/z. Since φ(z) = φ(0) exp(−z²/2),

Q(z)/exp(−z²/2) ≈ φ(0)/z = 1/(√(2π) z) ≈ 0.11 for z = 3.72.

The dose condition limits the total number of ions that pass; the concentration condition limits a local density at the interface, taken here from the profile in the mask material. Just inside a substrate that stops the ions differently, the density can differ from this value. Which one applies depends on what the substrate must be protected from.

**(f) The Gaussian extends to x < 0, where there is no mask. When does this matter?**

*Answer.* Suppose that D is to count the ions inside the material, with the shape of the Gaussian kept for x > 0. The part of the full Gaussian at x > 0 is

N₀ = ∫_{−R/s}^∞ φ(t) dt = ½ erfc[−R/(s√2)].

The transmitted fraction is now Q(z)/N₀. Setting it equal to T gives

Q(z) = T N₀, so z = √2 erfc⁻¹(2T N₀).

As N₀ < 1, the mask must be somewhat thicker. In the example the surface lies R/s ≈ 4.3 straggles from the peak, and the correction to d is about 0.002 Å, far below any meaningful accuracy.

For a shallow implant with R = s, the result becomes z = 3.76 instead of 3.72. In that case the cut also changes the mean and the standard deviation of the profile, so R and s are then parameters of the curve and no longer the true range and straggle. The simple result therefore requires R to be several times s.

**(g) Does 3.72 remain valid if the profile has the same R and s but is not symmetric?**

*Answer.* Not in general. The mean and the standard deviation do not fix the far tail, which is what determines T here. A particular asymmetric profile may happen to give the same value, but nothing ensures it. A convenient trial profile uses a variable g > 0 with density proportional to g^(k−1) exp(−g). Its moments are

⟨g⟩ = k, ⟨g²⟩ = k(k + 1), ⟨g³⟩ = k(k + 1)(k + 2).

The variance is k(k + 1) − k² = k. The third central moment is

⟨g³⟩ − 3k⟨g²⟩ + 2k³ = (k³ + 3k² + 2k) − (3k³ + 3k²) + 2k³ = 2k.

Hence t = (g − k)/√k has mean 0, standard deviation 1 and skewness ⟨t³⟩ = 2k/k^(3/2) = 2/√k. Choosing k = 16 gives skewness +0.5, a profile with its longer tail towards greater depth. Reversing the sign of t gives skewness −0.5, with the longer tail towards the surface. With x = R + s t, both profiles have the same R and s as the Gaussian.

For T = 10⁻⁴, with the dose again counted over the whole curve, the required excess is

skewness +0.5: z = 4.82, d = 3000 Å + 4.82 × 700 Å ≈ 6400 Å,

skewness −0.5: z = 2.71, d = 3000 Å + 2.71 × 700 Å ≈ 4900 Å.

The Gaussian mask of 5600 Å would thus be too thin for the first profile and thicker than needed for the second. The shift of about one straggle either way is far larger than the rounding of 3.72. Before the Gaussian value is used for a real mask, the fraction of the dose that would come to rest beyond d must be known with an error small compared with 10⁻⁴ itself; agreement with a Gaussian near the peak does not establish this.

Computed values

```
projected range R = 3000 angstrom
straggle s = 700 angstrom
dose D = 0.1 ions/angstrom^2
target transmitted fraction T = 1.0e-04 (no unit)
excess z from formula = 3.7190 straggles
excess z from quadrature search = 3.7190 straggles
z for R=500, s=200 angstrom, D=0.01 /angstrom^2: 3.7190 straggles
z for R=1200, s=350 angstrom, D=1.00 /angstrom^2: 3.7190 straggles
z for R=8000, s=900 angstrom, D=0.30 /angstrom^2: 3.7190 straggles
phi(3.715) = 4.01802e-04 (no unit)
lower bound L(3.715) = 1.00320e-04 (no unit)
phi(3.725) = 3.87130e-04 (no unit)
upper bound U(3.725) = 9.80569e-05 (no unit)
excess thickness z*s = 2603.3 angstrom
mask thickness d = 5603.3 angstrom
mask thickness d = 10588.7 bohr
transmitted dose at d = 1.000e-05 ions/angstrom^2
fraction transmitted at thickness R = 0.5000 (no unit)
fraction transmitted at d - s = 3.274e-03 (no unit)
ratio of that fraction to T = 32.7 (no unit)
surface correction to d, example = 1.6e-03 angstrom
z with surface correction when R = s: 3.7624 straggles
concentration at d over peak = 9.922e-04 (no unit)
z from concentration criterion = 4.2919 straggles
thickness from concentration criterion = 6004.4 angstrom
fraction transmitted at that thickness = 8.86e-06 (no unit)
z for gamma profile, skewness +0.5 = 4.821 straggles
z for mirrored profile, skewness -0.5 = 2.708 straggles
```
